# Projector and orbital derivatives in PAW forces on a grid: test program

```python
"""
Result under test: on a fixed grid, the exact force of a discretized PAW energy
uses the analytic derivative of each projector. Replacing it by a grid
derivative of the orbital generally gives a different, non-gradient force.

One-dimensional periodic model, Hartree atomic units:
  p_i(x-R)  projectors of an atom at R, i = even, odd
  P_i       grid overlap h * sum_g p_i(x_g-R) psi(x_g)
  D_ij      one-centre density matrix, sum of 2 P_i P_j over occupied orbitals
  K, U      one-centre energy sum_ij K_ij D_ij + U/2 (trace D)^2
  DS        one-centre overlap correction, S = 1 + sum |p_i> DS_ij <p_j|
  v0, g     optional local well depth and density energy g/2 * integral n^2
All occupied orbitals hold two electrons. There is no ion-ion repulsion.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

CELL = 12.0
RC = 1.3
K = np.diag([-2.0, -1.0])
DS = np.diag([0.2, 0.1])
U = 0.3
WELL_WIDTH = 0.6


def displacement(x, R):
    return (x - R + CELL / 2) % CELL - CELL / 2


def compact_projectors(x, R):
    """Values and analytic x-derivatives of the two compact projectors."""
    u = displacement(x, R) / RC
    w = np.clip(1 - u**2, 0, None)
    p = np.column_stack([w**4, u * w**4])
    dp = np.column_stack([-8 * u * w**3, w**4 - 8 * u**2 * w**3]) / RC
    return p, dp


FINE_X = CELL * np.arange(4096) / 4096
FINE_P = compact_projectors(FINE_X, 0.0)[0]


def filtered_projectors(x, R):
    """Projectors restricted to the Fourier modes held by an odd grid."""
    m = np.arange(-(len(x) // 2), len(x) // 2 + 1)
    k = 2 * np.pi * m / CELL
    coef = np.exp(-1j * np.outer(k, FINE_X)) @ FINE_P / len(FINE_X)
    phase = np.exp(1j * np.outer(x - R, k))
    return (phase @ coef).real, (phase @ (1j * k[:, None] * coef)).real


def stencil_matrices(N):
    h = CELL / N
    one = np.eye(N)

    def shift(j):
        return np.roll(one, j, axis=1)

    deriv = (8 * (shift(1) - shift(-1)) - shift(2) + shift(-2)) / (12 * h)
    lap = (16 * (shift(1) + shift(-1)) - shift(2) - shift(-2)
           - 30 * one) / (12 * h**2)
    return -0.5 * lap, deriv


def spectral_derivative(N):
    x = CELL * np.arange(N) / N
    k = 2 * np.pi * np.arange(-(N // 2), N // 2 + 1) / CELL
    waves = np.exp(1j * np.outer(x, k))
    return ((waves * (1j * k)) @ waves.conj().T).real / N


def one_centre_h(dm):
    return K + U * np.trace(dm) * np.eye(2)


def solve(positions, N=24, v0=0.0, g=0.0, nocc=1, filtered=False):
    """Self-consistent solution of the discretized PAW model."""
    h = CELL / N
    x = h * np.arange(N)
    T, deriv = stencil_matrices(N)
    builder = filtered_projectors if filtered else compact_projectors
    proj = [builder(x, R) for R in positions]
    wells, slopes = [], []
    for R in positions:
        d = displacement(x, R)
        well = -v0 * np.exp(-d**2 / (2 * WELL_WIDTH**2))
        wells.append(well)
        slopes.append(-d / WELL_WIDTH**2 * well)
    v = np.sum(wells, axis=0)
    S = np.eye(N)
    for p, _ in proj:
        S += h * p @ DS @ p.T
    n = np.zeros(N)
    dms = np.zeros((len(positions), 2, 2))
    for _ in range(1000):
        H = T + np.diag(v + g * n)
        for (p, _), dm in zip(proj, dms):
            H += h * p @ one_centre_h(dm) @ p.T
        eps, c = eigh(H, S, subset_by_index=[0, nocc - 1])
        psi = c / np.sqrt(h)
        P = [h * p.T @ psi for p, _ in proj]
        n_new = 2 * np.sum(psi**2, axis=1)
        dms_new = np.array([2 * q @ q.T for q in P])
        residual = max(np.abs(dms_new - dms).max(),
                       np.abs(g * (n_new - n)).max())
        if residual < 1e-11:
            break
        n = n + 0.4 * (n_new - n)
        dms = dms + 0.4 * (dms_new - dms)
    else:
        raise RuntimeError("self-consistency not reached")
    n, dms = n_new, dms_new
    energy = 2 * h * np.sum(psi * (T @ psi)) + h * v @ n + g * h * n @ n / 2
    energy += sum(np.sum(K * dm) + U * np.trace(dm)**2 / 2 for dm in dms)
    return dict(h=h, psi=psi, eps=eps, P=P, n=n, dms=dms, proj=proj,
                slopes=slopes, deriv=deriv, energy=energy)


def overlap_derivatives(s, kind, deriv=None):
    """dP/dR from the analytic, orbital or numerical-projector recipe."""
    D = s["deriv"] if deriv is None else deriv
    if kind == "analytic":
        return [-s["h"] * dp.T @ s["psi"] for _, dp in s["proj"]]
    if kind == "orbital":
        return [s["h"] * p.T @ (D @ s["psi"]) for p, _ in s["proj"]]
    return [-s["h"] * (D @ p).T @ s["psi"] for p, _ in s["proj"]]


def forces(s, kind, deriv=None):
    result = []
    dPs = overlap_derivatives(s, kind, deriv)
    for dP, P, dm, slope in zip(dPs, s["P"], s["dms"], s["slopes"]):
        force = s["h"] * slope @ s["n"]
        for j, eps in enumerate(s["eps"]):
            force -= 4 * dP[:, j] @ (one_centre_h(dm) - eps * DS) @ P[:, j]
        result.append(force)
    return np.array(result)


def energy_difference_force(positions, atom, **model):
    """Minus the five-point derivative of reconverged total energies."""
    step = 1e-3

    def energy(j):
        moved = np.array(positions, dtype=float)
        moved[atom] += j * step
        return solve(moved, **model)["energy"]

    return -(8 * (energy(1) - energy(-1)) - energy(2) + energy(-2)) / (12 * step)


# Main two-atom example: both forces against differences of the energy.
start = np.array([4.07, 7.23])
s = solve(start)
F_an, F_orb = forces(s, "analytic"), forces(s, "orbital")
F_num = np.array([energy_difference_force(start, a) for a in (0, 1)])
assert np.allclose(F_an, F_num, atol=1e-7, rtol=0)
assert np.abs(F_orb - F_num).max() > 1e-4
assert np.allclose(F_orb, forces(s, "stencil"), atol=1e-11, rtol=0)
assert abs(F_orb.sum()) < 1e-8
dP_an = overlap_derivatives(s, "analytic")[0][:, 0]
dP_orb = overlap_derivatives(s, "orbital")[0][:, 0]

print(f"cell length {CELL:.1f} bohr; grid spacing {s['h']:.3f} bohr")
print(f"projector radius {RC:.1f} bohr; positions {start[0]:.2f}, {start[1]:.2f} bohr")
print(f"K even, odd: {K[0,0]:.1f}, {K[1,1]:.1f} hartree; U {U:.1f} hartree")
print(f"DS even, odd: {DS[0,0]:.1f}, {DS[1,1]:.1f} (model units)")
print(f"two-atom energy {s['energy']:.8f} hartree")
print(f"occupied eigenvalue {s['eps'][0]:.8f} hartree")
sign = np.sign(s["P"][0][0, 0])
for i, name in enumerate(("even", "odd")):
    print(f"atom A {name}: P {sign*s['P'][0][i,0]:.6f} (model units)")
    print(f"  dP/dR analytic {sign*dP_an[i]:.6f}, orbital {sign*dP_orb[i]:.6f} per bohr")
for a, name in enumerate("AB"):
    print(f"force {name} energy difference {F_num[a]:.8f} hartree/bohr")
    print(f"force {name} analytic projector {F_an[a]:.8f} hartree/bohr")
    print(f"force {name} orbital derivative {F_orb[a]:.8f} hartree/bohr")
print(f"net force analytic {F_an.sum():.8f} hartree/bohr")
print(f"net force orbital {F_orb.sum():.1e} hartree/bohr")
to_ev_angstrom = (physical_constants["Hartree energy in eV"][0]
                  / (physical_constants["Bohr radius"][0] * 1e10))
gap = F_orb[0] - F_an[0]
print(f"orbital minus analytic, A: {gap:.6f} hartree/bohr = "
      f"{gap*to_ev_angstrom:.4f} eV/angstrom")

# General formula with local wells, density energy and two orbitals.
full = dict(v0=1.0, g=0.3, nocc=2)
sf = solve(start, **full)
full_an = forces(sf, "analytic")
full_num = np.array([energy_difference_force(start, a, **full) for a in (0, 1)])
full_orb = forces(sf, "orbital")
assert np.allclose(full_an, full_num, atol=1e-7, rtol=0)
assert np.abs(full_orb - full_num).max() > 1e-4
print(f"general model: v0 {full['v0']:.1f} hartree, g {full['g']:.1f} hartree bohr")
print(f"general model: well width {WELL_WIDTH:.1f} bohr, electrons {2*full['nocc']}")
print(f"general model force A: energy difference {full_num[0]:.8f} hartree/bohr")
print(f"  analytic {full_an[0]:.8f}, orbital {full_orb[0]:.8f} hartree/bohr")

# A single atom: the energy depends on its position relative to the grid.
on_point, halfway = solve([6.0])["energy"], solve([6.25])["energy"]
single = solve([6.125])
single_an = forces(single, "analytic")[0]
single_orb = forces(single, "orbital")[0]
single_num = energy_difference_force([6.125], 0)
assert abs(single_an - single_num) < 1e-7
assert abs(single_orb) < 1e-8 and abs(single_num) > 1e-5
assert abs(halfway - on_point) > 1e-6
print(f"single atom: E(6.25 bohr)-E(6.00 bohr) {halfway-on_point:.8f} hartree")
print(f"single atom at 6.125 bohr: energy-difference force {single_num:.8f} hartree/bohr")
print(f"  analytic {single_an:.8f}, orbital {single_orb:.1e} hartree/bohr")

# Work around a rectangle in the plane of the two atomic positions.
side = 0.25
nodes, weights = np.polynomial.legendre.leggauss(12)
work = np.zeros(2)
corner = start.copy()
for atom, move in ((1, side), (0, side), (1, -side), (0, -side)):
    for node, weight in zip(nodes, weights):
        here = corner.copy()
        here[atom] += move * (node + 1) / 2
        state = solve(here)
        pair = [forces(state, kind)[atom] for kind in ("analytic", "orbital")]
        work += weight * move / 2 * np.array(pair)
    corner[atom] += move
assert np.allclose(corner, start)
assert abs(work[0]) < 1e-6
assert abs(work[1]) > 1e-5
print(f"closed loop side {side:.2f} bohr: analytic work {work[0]:.1e} hartree")
print(f"closed loop: orbital work {work[1]:.8f} hartree")

# Grid refinement, sampled at several rigid offsets of the pair.
orbital_rms = []
for N in (24, 48, 96):
    errors = []
    for offset in (0.0, 0.11, 0.29):
        place = start + offset
        state = solve(place, N=N)
        reference = energy_difference_force(place, 0, N=N)
        errors.append([forces(state, kind)[0] - reference
                       for kind in ("analytic", "orbital")])
    rms = np.sqrt(np.mean(np.square(errors), axis=0))
    assert rms[0] < 1e-7
    orbital_rms.append(rms[1])
    print(f"spacing {CELL/N:.3f} bohr: rms deviation from same-grid energy difference: analytic {rms[0]:.1e}, "
          f"orbital {rms[1]:.2e} hartree/bohr")
assert orbital_rms[0] > orbital_rms[1] > orbital_rms[2]
assert orbital_rms[2] < orbital_rms[0] / 20

# Band-limited projectors and the matching spectral derivative are exceptional.
N_odd = 25
spectral = spectral_derivative(N_odd)
smooth = solve(start, N=N_odd, filtered=True)
compact = solve(start, N=N_odd)
smooth_an = forces(smooth, "analytic")
smooth_num = energy_difference_force(start, 0, N=N_odd, filtered=True)
difference_matched = np.abs(forces(smooth, "orbital", spectral) - smooth_an).max()
difference_stencil = np.abs(forces(smooth, "orbital") - smooth_an).max()
difference_compact = np.abs(forces(compact, "orbital", spectral)
                            - forces(compact, "analytic")).max()
energies = [solve([R], N=N_odd, filtered=True)["energy"]
            for R in (6.0, 6.11, 6.24, 6.37)]
assert abs(smooth_an[0] - smooth_num) < 1e-7
assert difference_matched < 1e-9
assert difference_stencil > 1e-5 and difference_compact > 1e-5
assert np.ptp(energies) < 1e-9
print(f"odd grid: {N_odd} points, spacing {CELL/N_odd:.3f} bohr")
print("largest orbital-analytic force difference, hartree/bohr:")
print(f"  band-limited projector, spectral D: {difference_matched:.1e}")
print(f"  band-limited projector, stencil D: {difference_stencil:.2e}")
print(f"  compact projector, spectral D: {difference_compact:.2e}")
print(f"band-limited single-atom energy spread {np.ptp(energies):.1e} hartree")
print("all assertions hold")
```

Output:

```
cell length 12.0 bohr; grid spacing 0.500 bohr
projector radius 1.3 bohr; positions 4.07, 7.23 bohr
K even, odd: -2.0, -1.0 hartree; U 0.3 hartree
DS even, odd: 0.2, 0.1 (model units)
two-atom energy -1.58696463 hartree
occupied eigenvalue -0.75291014 hartree
atom A even: P 0.508519 (model units)
  dP/dR analytic 0.028015, orbital 0.025290 per bohr
atom A odd: P 0.002831 (model units)
  dP/dR analytic -0.075701, orbital -0.069383 per bohr
force A energy difference 0.09588694 hartree/bohr
force A analytic projector 0.09588694 hartree/bohr
force A orbital derivative 0.08655172 hartree/bohr
force B energy difference -0.08268988 hartree/bohr
force B analytic projector -0.08268988 hartree/bohr
force B orbital derivative -0.08655172 hartree/bohr
net force analytic 0.01319705 hartree/bohr
net force orbital -2.2e-15 hartree/bohr
orbital minus analytic, A: -0.009335 hartree/bohr = -0.4800 eV/angstrom
general model: v0 1.0 hartree, g 0.3 hartree bohr
general model: well width 0.6 bohr, electrons 4
general model force A: energy difference 0.00126450 hartree/bohr
  analytic 0.00126450, orbital -0.00870978 hartree/bohr
single atom: E(6.25 bohr)-E(6.00 bohr) -0.00321792 hartree
single atom at 6.125 bohr: energy-difference force 0.01981674 hartree/bohr
  analytic 0.01981674, orbital -1.9e-15 hartree/bohr
closed loop side 0.25 bohr: analytic work 2.9e-09 hartree
closed loop: orbital work -0.00005380 hartree
spacing 0.500 bohr: rms deviation from same-grid energy difference: analytic 1.8e-12, orbital 1.07e-02 hartree/bohr
spacing 0.250 bohr: rms deviation from same-grid energy difference: analytic 2.1e-12, orbital 7.89e-04 hartree/bohr
spacing 0.125 bohr: rms deviation from same-grid energy difference: analytic 2.3e-12, orbital 1.75e-05 hartree/bohr
odd grid: 25 points, spacing 0.480 bohr
largest orbital-analytic force difference, hartree/bohr:
  band-limited projector, spectral D: 4.1e-15
  band-limited projector, stencil D: 3.88e-04
  compact projector, spectral D: 3.03e-03
band-limited single-atom energy spread 1.8e-15 hartree
all assertions hold
```
